**Charge pumping as the reciprocal of spin-transfer torque**

A free magnetization **m** precessing at angular frequency ω on a cone of angle θ about the reference **p** pumps the short-circuit current I = t_d ω sin²θ, where t_d is the damping-like torkance in J/V. The law is a pure sin²θ when t_d does not depend on angle. The program computes t_d in a quantum chain from the current-induced spin density and, separately, from the pumped current in the rotating frame, and asserts that they agree within 0.1 % of the largest value. It also asserts the Onsager symmetry of the response matrix with damping, both pumping terms against scattering-matrix derivatives, and the second-law bound in the chain. The output shows t_d varying by 0.02 % over the angles in the tunnel junction and by 28 % in the transparent one. For a 50 nm CoFeB/MgO/CoFeB pillar with rough typical parameters at 10 GHz and 20°, it gives 0.43 nA, or 1.1 µV in magnitude at open circuit. Rectification of a 1 µA stray microwave current at a 2° axis tilt could reach 3.9 µV, more than the pumped signal.

## Check in Python

```python
"""
Charge pumping by a precessing magnet, reciprocal to spin-transfer torque.

Result under test: if a voltage V exerts on the free magnetization m the torque
    V * [ t_d m x (p x m) + t_f p x m ]        (p = fixed reference direction)
then a moving m pumps the current
    I = t_d p.(m x dm/dt) + t_f p.dm/dt,
which is t_d * omega * sin(theta)^2 for circular precession about p.

Symbols: theta cone angle, omega angular frequency, G conductance,
t_d and t_f damping-like and field-like torkances (J/V = C).
V = V(free side) - V(reference side); I flows from free to reference side,
so electrons flow from reference to free side when I > 0.
The quantum chain uses units hbar = e = hopping = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
N_REF, N_BAR, N_FREE = 3, 4, 2
N_SITES = N_REF + N_BAR + N_FREE
EXCHANGE, FERMI = 0.8, -0.6
P_AXIS = np.array([0.0, 0.0, 1.0])
REF, FREE = slice(0, 2), slice(2 * N_SITES - 2, 2 * N_SITES)


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def green(m, barrier, energy=FERMI, omega=0.0):
    """Retarded Green function in the frame rotating about p at omega."""
    h = np.kron(-np.eye(N_SITES, k=1) - np.eye(N_SITES, k=-1),
                np.eye(2)).astype(complex)
    for site in range(N_SITES):
        block = slice(2 * site, 2 * site + 2)
        if site < N_REF:
            h[block, block] += EXCHANGE * PAULI[2]
        elif site < N_REF + N_BAR:
            h[block, block] += barrier * np.eye(2)
        else:
            h[block, block] += EXCHANGE * np.einsum('i,ijk->jk', m, PAULI)
        h[block, block] -= 0.5 * omega * PAULI[2]
    lab_energy = energy + 0.5 * omega * np.array([1.0, -1.0])
    k = np.arccos(-lab_energy / 2)
    self_energy = np.diag(-np.exp(1j * k))
    h[REF, REF] += self_energy
    h[FREE, FREE] += self_energy
    return np.linalg.inv(energy * np.eye(2 * N_SITES) - h), 2 * np.sin(k)


def torkances(m, barrier):
    """Force on m per volt from the spin density injected by the reference."""
    g, gamma = green(m, barrier)
    density = g[:, REF] @ np.diag(gamma) @ g[:, REF].conj().T / (2 * np.pi)
    force = np.zeros(3)
    for site in range(N_REF + N_BAR, N_SITES):
        block = slice(2 * site, 2 * site + 2)
        for axis in range(3):
            force[axis] -= EXCHANGE * np.trace(
                PAULI[axis] @ density[block, block]).real
    force -= m * (m @ force)
    sin2 = 1 - (m @ P_AXIS) ** 2
    return force @ np.cross(m, P_AXIS) / sin2, force @ P_AXIS / sin2


def pumped_current(m, barrier, omega):
    """Unbiased current at finite omega: static scattering, rotating frame.
    Only spin-down incident states are filled in the energy window."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    total = 0.0
    for x, w in zip(nodes, weights):
        g, gamma = green(m, barrier, FERMI + 0.5 * omega * x, omega)
        to_free = gamma @ np.abs(g[FREE, REF][:, 1]) ** 2 * gamma[1]
        to_ref = gamma @ np.abs(g[REF, FREE][:, 1]) ** 2 * gamma[1]
        total += 0.5 * omega * w * (to_free - to_ref) / (2 * np.pi)
    return total


def scattering_matrix(m, barrier):
    g, gamma = green(m, barrier)
    ends = [0, 1, 2 * N_SITES - 2, 2 * N_SITES - 1]
    root = np.sqrt(np.tile(gamma, 2))
    return -np.eye(4) + 1j * root[:, None] * g[np.ix_(ends, ends)] * root


# ---- Reciprocity in the quantum chain: torque against rotating-frame current
angles_deg = np.array([30.0, 60.0, 90.0, 120.0, 150.0])
small_omega = 1e-5
chain = {}
for name, barrier in (("tunnel", 3.0), ("transparent", 0.0)):
    from_torque, from_pump, conductance, bound_ratio = [], [], [], []
    for theta in np.radians(angles_deg):
        m = direction(theta)
        from_torque.append(torkances(m, barrier)[0])
        current = pumped_current(m, barrier, small_omega)
        from_pump.append(current / (small_omega * np.sin(theta) ** 2))
        s = scattering_matrix(m, barrier)
        assert np.allclose(s @ s.conj().T, np.eye(4), atol=1e-10)
        cond = np.sum(np.abs(s[2:, :2]) ** 2) / (2 * np.pi)
        conductance.append(cond)
        # energy absorbed per time: down -> up flips gain hbar*omega each
        flips = np.sum(np.abs(s[np.ix_([0, 2], [1, 3])]) ** 2)
        power = small_omega ** 2 * flips / (2 * np.pi)
        bound_ratio.append(current ** 2 / cond / power)
    from_torque, from_pump = np.array(from_torque), np.array(from_pump)
    scale = np.max(np.abs(from_torque))
    assert np.max(np.abs(from_torque - from_pump)) < 1e-3 * scale, name
    assert max(bound_ratio) <= 1 + 1e-3, name
    spread = np.ptp(from_torque) / scale
    chain[name] = (from_torque, from_pump, np.array(conductance),
                   spread, max(bound_ratio))

assert chain["tunnel"][3] < 0.01          # constant torkance when tunnelling
assert chain["transparent"][3] > 0.05     # not constant without a barrier
g_tun = chain["tunnel"][2]
line = np.polyfit(np.cos(np.radians(angles_deg)), g_tun, 1)
fit = np.polyval(line, np.cos(np.radians(angles_deg)))
assert np.max(np.abs(fit / g_tun - 1)) < 0.01   # G linear in cos(theta)

# finite-frequency error must fall as the frequency falls
m60 = direction(np.radians(60))
td60 = torkances(m60, 0.0)[0]
freq_error = [abs(pumped_current(m60, 0.0, w) / (w * 0.75) - td60)
              for w in (1e-2, 1e-3)]
assert freq_error[0] > 3 * freq_error[1]

# ---- Both pumping terms from derivatives of the scattering matrix
theta, step = np.radians(70), 1e-5
t_damp, t_field = torkances(direction(theta), 0.0)
s0 = scattering_matrix(direction(theta), 0.0)
for d_theta, d_phi in ((1.0, 0.0), (0.0, 1.0), (0.6, -0.8)):
    plus = direction(theta + step * d_theta, step * d_phi)
    minus = direction(theta - step * d_theta, -step * d_phi)
    m_dot = (plus - minus) / (2 * step)
    s_dot = (scattering_matrix(plus, 0.0)
             - scattering_matrix(minus, 0.0)) / (2 * step)
    emitted = np.trace((s_dot @ s0.conj().T)[:2, :2]).imag / (2 * np.pi)
    formula = (t_damp * P_AXIS @ np.cross(direction(theta), m_dot)
               + t_field * P_AXIS @ m_dot)
    assert abs(emitted - formula) < 1e-6 * (abs(t_damp) + abs(t_field))


# ---- Onsager symmetry of the full response matrix, with damping
def cross_matrix(v):
    return np.array([[0, -v[2], v[1]], [v[2], 0, -v[0]], [-v[1], v[0], 0]])


def response(m, p, alpha=0.3, gyro=1.7, moment=2.3, td=0.8, tf=-0.5):
    inverse = np.linalg.inv(np.eye(3) - alpha * cross_matrix(m))
    field_block = -gyro * inverse @ cross_matrix(m) / moment
    torque = td * np.cross(m, np.cross(p, m)) + tf * np.cross(p, m)
    volt_column = gyro / moment * inverse @ torque
    current_row = np.array([td * p @ np.cross(m, col) + tf * p @ col
                            for col in field_block.T])
    return field_block, volt_column, current_row


rng = np.random.default_rng(4)
for _ in range(20):
    m, p = (v / np.linalg.norm(v) for v in rng.normal(size=(2, 3)))
    block, column, row = response(m, p)
    block_r, column_r, row_r = response(-m, -p)
    assert np.allclose(block, block_r.T, atol=1e-12)
    assert np.allclose(row, -column_r, atol=1e-12)

# ---- Worked example: CoFeB/MgO/CoFeB pillar, rough typical values
diameter, thickness = 50e-9, 1.5e-9
ra_product, tmr, efficiency = 5e-12, 1.0, 0.6
saturation, alpha_typ = 1.0e6, 0.01
frequency, cone, temperature = 10e9, np.radians(20), 300.0
tilt, stray_rf, seebeck = np.radians(2), 1e-6, 50e-6
omega = 2 * np.pi * frequency
area = np.pi * diameter ** 2 / 4
moment = saturation * area * thickness
gyro = const.physical_constants['electron gyromag. ratio'][0]
g_par = area / ra_product
kappa = tmr / (2 + tmr)
g_mean = g_par / (1 + kappa)
assert abs((1 + kappa) / (1 - kappa) - 1 - tmr) < 1e-12
t_d = efficiency * const.hbar * g_mean / (2 * const.e)


def cond_at(cos_angle):
    return g_mean * (1 + kappa * cos_angle)


def current_at(theta):
    return t_d * omega * np.sin(theta) ** 2


def voltage_at(theta):
    return -current_at(theta) / cond_at(np.cos(theta))


best = minimize_scalar(voltage_at, bounds=(0.1, 3.0), method='bounded',
                       options={'xatol': 1e-10})
peak_angle = np.arccos((-1 + np.sqrt(1 - kappa ** 2)) / kappa)
assert abs(best.x - peak_angle) < 1e-5

# precession about an axis tilted from p: average by finite differences
phase = np.linspace(0, 2 * np.pi, 720, endpoint=False)
p_tilted = direction(tilt)
path = np.array([direction(cone, a) for a in phase])
ahead = np.array([direction(cone, a + 1e-4) for a in phase])
behind = np.array([direction(cone, a - 1e-4) for a in phase])
rate = (ahead - behind) / 2e-4
mean_factor = np.mean(np.cross(path, rate) @ p_tilted)
assert abs(mean_factor - np.sin(cone) ** 2 * np.cos(tilt)) < 1e-7

resistance = 1 / cond_at(path @ p_tilted)
r_amplitude = 2 * abs(np.mean(resistance * np.exp(-1j * phase)))
rectified = 0.5 * stray_rf * r_amplitude
field = omega / gyro
thermal_sq = 2 * const.k * temperature / (moment * field)
g_cone = cond_at(np.cos(cone))
alpha_min = gyro * t_d ** 2 * np.sin(cone) ** 2 / (moment * g_cone)
assert alpha_min < alpha_typ
johnson = np.sqrt(4 * const.k * temperature / g_cone)
v_cone = abs(voltage_at(cone))

print("QUANTUM CHAIN (hbar = e = hopping = 1)")
print(f"exchange {EXCHANGE}, Fermi energy {FERMI} (hopping units)")
for name in chain:
    torque_td, pump_td, cond, spread, ratio = chain[name]
    print(f"{name}: angle (deg), t_d from torque, t_d from current, G")
    for a, x, y, c in zip(angles_deg, torque_td, pump_td, cond):
        print(f"  {a:5.0f}  {x: .5e}  {y: .5e}  {c:.5e}")
    print(f"  spread of t_d over angles: {100 * spread:.3f} %")
    print(f"  largest (I^2/G)/(absorbed power): {ratio:.4f}")
print(f"t_d error at omega=1e-2, 1e-3: {freq_error[0]:.2e}, {freq_error[1]:.2e}")
print("PILLAR EXAMPLE")
print(f"diameter {diameter*1e9:.0f} nm, free layer {thickness*1e9:.1f} nm")
print(f"RA {ra_product*1e12:.1f} ohm um2, TMR {100*tmr:.0f} %, eta {efficiency}")
print(f"magnetization {saturation/1e3:.0f} kA/m, frequency {frequency/1e9:.0f} GHz")
print(f"area {area*1e18:.1f} nm2, free moment {moment:.3e} A m2")
print(f"parallel resistance {1/g_par:.1f} ohm, kappa {kappa:.4f}")
print(f"mean conductance G0 {g_mean*1e6:.2f} uS")
print(f"torkance t_d {t_d:.4e} J/V = {t_d/const.e:.4f} e")
print("angle (deg), pumped current (nA), open-circuit voltage (uV)")
for a in (10, 20, 45, 90):
    r = np.radians(a)
    print(f"  {a:3d}  {current_at(r)*1e9:.4f}  {voltage_at(r)*1e6:.4f}")
print(f"peak of |V|: {np.degrees(best.x):.2f} deg, {abs(best.fun)*1e6:.3f} uV")
print("NEGLECTED EFFECTS at cone angle 20 deg")
print(f"conductance there {g_cone*1e6:.2f} uS")
print(f"tilt {np.degrees(tilt):.0f} deg lowers mean p.(m x dm/dt) by "
      f"{100*(1-mean_factor/np.sin(cone)**2):.3f} %")
print(f"resistance oscillation amplitude at that tilt {r_amplitude:.2f} ohm")
print(f"rectified voltage, stray rf {stray_rf*1e6:.0f} uA: up to "
      f"{rectified*1e6:.2f} uV")
print(f"precession field {field:.4f} T, temperature {temperature:.0f} K")
print(f"thermal rms tilt {np.degrees(np.sqrt(thermal_sq)):.2f} deg")
print(f"thermal <tilt^2>/sin^2(cone) {100*thermal_sq/np.sin(cone)**2:.1f} %")
print(f"Seebeck {seebeck*1e6:.0f} uV/K: pumped |V| matched by "
      f"{v_cone/seebeck*1e3:.1f} mK")
print(f"Johnson noise {johnson*1e9:.2f} nV/sqrt(Hz)")
print(f"photon energy {const.hbar*omega/const.e*1e6:.2f} ueV, "
      f"kT {const.k*temperature/const.e*1e3:.2f} meV")
print(f"least damping by second law {alpha_min:.2e}; typical {alpha_typ}")
print("ALL CHECKS PASSED")
```

Printed output:

```
QUANTUM CHAIN (hbar = e = hopping = 1)
exchange 0.8, Fermi energy -0.6 (hopping units)
tunnel: angle (deg), t_d from torque, t_d from current, G
     30  -4.07263e-05  -4.07282e-05  8.55518e-05
     60  -4.07247e-05  -4.07263e-05  8.87368e-05
     90  -4.07224e-05  -4.07238e-05  9.30872e-05
    120  -4.07201e-05  -4.07214e-05  9.74371e-05
    150  -4.07184e-05  -4.07195e-05  1.00621e-04
  spread of t_d over angles: 0.019 %
  largest (I^2/G)/(absorbed power): 0.0002
transparent: angle (deg), t_d from torque, t_d from current, G
     30   2.30644e-02   2.30642e-02  2.26991e-01
     60   2.49668e-02   2.49665e-02  2.37550e-01
     90   2.76488e-02   2.76484e-02  2.50720e-01
    120   3.02964e-02   3.02959e-02  2.61196e-01
    150   3.20998e-02   3.20993e-02  2.66249e-01
  spread of t_d over angles: 28.148 %
  largest (I^2/G)/(absorbed power): 0.0181
t_d error at omega=1e-2, 1e-3: 2.98e-04, 2.80e-05
PILLAR EXAMPLE
diameter 50 nm, free layer 1.5 nm
RA 5.0 ohm um2, TMR 100 %, eta 0.6
magnetization 1000 kA/m, frequency 10 GHz
area 1963.5 nm2, free moment 2.945e-18 A m2
parallel resistance 2546.5 ohm, kappa 0.3333
mean conductance G0 294.52 uS
torkance t_d 5.8158e-20 J/V = 0.3630 e
angle (deg), pumped current (nA), open-circuit voltage (uV)
   10  0.1102  -0.2817
   20  0.4275  -1.1052
   45  1.8271  -5.0202
   90  3.6542  -12.4070
peak of |V|: 99.88 deg, 12.772 uV
NEGLECTED EFFECTS at cone angle 20 deg
conductance there 386.78 uS
tilt 2 deg lowers mean p.(m x dm/dt) by 0.061 %
resistance oscillation amplitude at that tilt 7.84 ohm
rectified voltage, stray rf 1 uA: up to 3.92 uV
precession field 0.3568 T, temperature 300 K
thermal rms tilt 5.09 deg
thermal <tilt^2>/sin^2(cone) 6.7 %
Seebeck 50 uV/K: pumped |V| matched by 22.1 mK
Johnson noise 6.54 nV/sqrt(Hz)
photon energy 41.36 ueV, kT 25.85 meV
least damping by second law 6.12e-08; typical 0.01
ALL CHECKS PASSED
```
